QUESTION: Where do the noise formulas of an avalanche diode come from?

I use a silicon avalanche diode as a calibrated noise source. The same structure, with a thin avalanche zone of thickness x_a at one end of a depleted layer of total thickness W, is an IMPATT (impact avalanche transit-time) diode. For bias current I₀, Hines's theory gives three results:

(a) avalanche current noise at fixed field: S_I = 2qI₀/(ωτ_i)²
(b) low-frequency open-circuit voltage noise: S_V = 2q(W/x_a)²/(I₀α'²)
(c) noise measure for ω ≫ ω_r and a thin avalanche zone: M = q/[2α'kT(ωτ_i)²]

Why does the current noise grow with I₀, the voltage noise fall with I₀, and M not contain I₀ at all? I would like two derivations that do not lean on each other, and a clear list of what each one assumes.


ANSWER

One random process lies behind all three: a pair of carriers crossing the avalanche zone creates one new pair on average, but the actual number fluctuates. Route A puts this into a differential equation and solves the diode as a circuit. Route B counts pairs in the time domain.


CONVENTIONS AND COMMON PREMISES

Spectral densities S are one-sided, per hertz. Phasors vary as exp(jωt). Reverse current and reverse voltage count as positive, and q > 0. The permittivity is ε, the area A, and the drift zone has thickness W_d = W − x_a.

Electrons and holes have the same speed v, independent of field, and the same ionization coefficient α(E), with α' = dα/dE. The field is uniform inside the avalanche zone. Carriers of one sign enter the drift zone; those of the other sign go straight to the near contact. Thermal generation, tunnelling, diffusion and recombination are left out.

The electron and hole of one pair together travel the length x_a, wherever the pair was born. The pair therefore has a Poisson-distributed number of daughter pairs with mean αx_a. A steady current needs αx_a = 1.

The response time τ_i is the mean delay between the birth of a pair and the births of its daughters. Both routes adopt Read's value, τ_i = x_a/(2v), and treat signals to leading order in ωτ_i. Fluctuations are small enough to linearize about I₀.

The noise measure compares the noise with the negative resistance that comes with it, at reference temperature T:

M = S_V/[4kT(−R)] = S_I,sc/[4kT(−G)].

Here R and G are the real parts of the impedance Z and of the admittance 1/Z, and S_I,sc is the short-circuit current noise. The two forms agree because S_V = |Z|²S_I,sc and R = |Z|²G.


ROUTE A: READ EQUATION WITH A SHOT SOURCE

Step 1. The equation. Let I be the conduction current in the avalanche zone, taken as uniform across it at each instant. The zone then holds Ix_a/(qv) carriers, electrons and holes together. Each birth adds two carriers, and births occur at the mean rate αx_aI/q. Electrons leave at one end and holes at the other, each at the rate I/q. Hence

(x_a/v) dI/dt = 2αx_aI − 2I + 2i_s,

where i_s is the random part of the birth current. Dividing by 2 gives

τ_i dI/dt = (αx_a − 1)I + i_s, with τ_i = x_a/(2v). (1)

Births are independent events once the current is given, so i_s has the shot spectrum 2qI₀. Exits add no second source, because carriers travel at a fixed speed.

Step 2. Current noise. At fixed field with αx_a = 1, equation (1) becomes jωτ_i i_a = i_s for the fluctuation i_a. Therefore

S_I = 2qI₀/(ωτ_i)². (2)

This is result (a).

Step 3. The whole diode. Now let the field in the avalanche zone fluctuate by e_a. Linearizing (1), and writing the total current i as conduction plus displacement current, gives

jωτ_i i_a = I₀α'x_a e_a + i_s,
i = i_a + jωεA e_a.

In the drift zone the injected current arrives with a delay, as i_a exp(−jωx/v). Define the transit angle θ = ωW_d/v and the average of the delay factor over the zone,

F = (1 − e^(−jθ))/(jθ).

Integrating the field over both zones gives the terminal voltage

V = x_a e_a + W_d(i − F i_a)/(jωεA).

Step 4. Open-circuit noise. Set i = 0, so that e_a = −i_a/(jωεA). Eliminating i_a leaves

V = −i_s (x_a + W_dF)/[εAτ_i(ω_r² − ω²)],
ω_r² = I₀α'x_a/(εAτ_i). (3)

The squared magnitude of the length in the numerator is

L² = |x_a + W_dF|² = x_a² + 2x_aW_d sinθ/θ + 2W_d²(1 − cosθ)/θ².

The voltage spectrum is therefore

S_V = 2qI₀L²/[(εAτ_i)²(ω_r² − ω²)²]. (4)

As ω → 0, L → W and εAτ_iω_r² = I₀α'x_a. Equation (4) becomes

S_V = 2q(W/x_a)²/(I₀α'²), (5)

which is result (b). The source contributes a factor I₀, while the stabilizing action of the field contributes 1/I₀².

Step 5. Resistance. Set i_s = 0 and drive the diode with i. Then i_a = i/(1 − ω²/ω_r²), and the real part of V/i is

R = v(1 − cosθ)/[ω²εA(1 − ω²/ω_r²)]. (6)

For ω > ω_r and cosθ ≠ 1 it is negative.

Step 6. Noise measure. Divide (4) by 4kT(−R) and use I₀/(εAω_r²) = τ_i/(α'x_a):

M = qω²L²/[2α'kT v x_aτ_i(1 − cosθ)(ω² − ω_r²)]. (7)

If the avalanche zone is thin, x_a ≪ W_d|F|, then L² → 2W_d²(1 − cosθ)/θ² = 2v²(1 − cosθ)/ω². The transit-angle factor cancels:

M → qv/[α'kT x_aτ_i(ω² − ω_r²)]. (8)

With v/x_a = 1/(2τ_i) and ω ≫ ω_r this is

M = q/[2α'kT(ωτ_i)²]. (9)

This is result (c).


ROUTE B: COUNTING PAIRS

This route uses no differential equation for the current and no impedance network. It needs Poisson counts, the delay τ_i, and the fact that a charge crossing a gap induces current in the external circuit.

Step 1. The current at fixed field is a random walk. Group the pairs into generations spaced by τ_i. A generation of n pairs carries the current I = qn/τ_i. Its daughters number n on average, with variance n, because each parent contributes an independent Poisson number of mean 1. The current thus changes from one generation to the next by a random step of variance

(q/τ_i)² n = qI₀/τ_i.

After a time t ≫ τ_i there have been t/τ_i steps, and the accumulated variance is Dt with D = qI₀/τ_i². A walk with this growth has a white derivative of one-sided density 2D. At ω ≠ 0 the current spectrum is then

S_I = 2D/ω² = 2qI₀/(ωτ_i)².

This is result (a) again. The current has no preferred value at fixed field, so its deviations accumulate.

Step 2. Open circuit: births must balance. Now hold the current constant and watch for a time t_w much longer than τ_i and the drift time. During this time n = I₀t_w/q pairs act as parents. Constant current requires that n daughters replace them.

If the field differs from its steady value by the time average δE, the expected number of daughters is n(1 + α'x_aδE). The actual number exceeds this by a random surplus ξ of mean 0 and variance n. Balance demands

n(1 + α'x_aδE) + ξ = n, so δE = −ξ/(nα'x_a).

Because the conduction current is constant, the space charge in the drift zone does not change. The field shift is then the same throughout the diode, and the voltage shift is WδE. Its variance is

W²/(nα'²x_a²) = qW²/(I₀t_wα'²x_a²).

A fluctuation with flat low-frequency density S_V, averaged over t_w, has variance S_V/(2t_w). Equating the two gives

S_V = 2q(W/x_a)²/(I₀α'²).

This is result (b). A larger current supplies more parents in the same time, so a smaller field correction balances the births.

Step 3. Noise delivered to a short circuit. Take x_a ≪ W, so that W_d may be replaced by W, and ω ≫ ω_r. The carriers' own field can then be dropped from the avalanche zone, as the following bound shows. At short circuit the external current is a moving average of i_a, so its amplitude is at most |i_a|. The displacement current in the avalanche zone is the difference of the two, at most 2|i_a|, and the self-field is at most 2|i_a|/(ωεA). Its effect on the births, compared with ωτ_i|i_a|, is at most 2(ω_r/ω)², with ω_r² as defined in (3).

A charge crossing the drift zone in the time t_d = W/v induces a constant current during its flight. The external current is thus the average of the injected current over the preceding t_d. With θ = ωt_d, this averaging multiplies the spectrum by 2(1 − cosθ)/θ²:

S_I,sc = [2qI₀/(ωτ_i)²] · 2(1 − cosθ)/θ².

Step 4. Power given to an applied signal. Apply V₁cos ωt. The field rises by (V₁/W)cos ωt, so each pair has α'x_a(V₁/W)cos ωt extra daughters on average. The current grows by this fraction of I₀ in each interval τ_i. Adding up the growth gives an injected current

[I₀α'x_aV₁/(Wωτ_i)] sin ωt,

a quarter period behind the voltage. Averaging over the flight time turns sin ωt into [cos(ωt − θ) − cos ωt]/θ. The mean of this times cos ωt is −(1 − cosθ)/(2θ). Mean absorbed power is GV₁²/2, hence

G = −[I₀α'x_a/(Wωτ_i)] (1 − cosθ)/θ.

The minus sign means that the diode delivers power.

Step 5. Their ratio. Inserting both quantities in the definition of M gives

M = S_I,sc/[4kT(−G)] = qW/(α'kT x_a θωτ_i).

Since θ = ωW/v and x_a = 2vτ_i, this equals q/[2α'kT(ωτ_i)²], which is result (c). The bias current cancels because the noise power and the negative conductance are both proportional to the number of pairs in flight.


A MODEL SILICON DIODE IN NUMBERS

Take a bias of I₀ = 1 mA and a reference temperature of 300 K. The static dielectric constant of silicon is 11.7 (300 K, compiled by the Ioffe Institute). The remaining parameters are assumed: A = 10⁻⁴ cm², x_a = 300 nm, W = 3000 nm, v = 10⁷ cm/s and α' = 0.2 V⁻¹. The results below therefore belong to this model diode.

The response time is τ_i = 1.50 ps, and the avalanche frequency is ω_r/2π = 0.989 GHz.

As a low-frequency noise source:
Equation (5) gives S_V = 8.01 × 10⁻¹³ V²/Hz. The full expression (4) at 100 MHz gives 8.18 × 10⁻¹³ V²/Hz. The small-θ, low-frequency limit of (6) is R₀ = W_d²/(2vεA) = 35.2 Ω. A matched load can draw the spectral power density S_V/(4R₀), which lies 61.4 dB above kT. Within this model, calibration needs I₀, α', W/x_a and R₀. Doubling I₀ lowers S_V by 3.01 dB.

As a negative resistance at 10 GHz:
Here ωτ_i = 0.0942 and θ = 1.70 rad. Equation (2) gives a fixed-field avalanche noise of 3.61 × 10⁻²⁰ A²/Hz. The limiting formula (9) gives M = 1.09 × 10⁴, or 40.4 dB. Equation (7), which keeps x_a and ω_r, gives 41.1 dB.


WHAT EACH ROUTE ASSUMES

Both routes use the common premises: equal speeds and ionization coefficients, a uniform field in the avalanche zone, Poisson births, small fluctuations and leading order in ωτ_i.

Route A also assumes that the conduction current is uniform across the avalanche zone at each instant. This closure produces τ_i = x_a/(2v). In return the route covers frequencies on both sides of ω_r and a finite ratio x_a/W_d. The thin-zone and high-frequency limits enter at the end, between (7) and (9).

Route B makes no closure about the current profile, but takes the mean delay τ_i as an input. It treats low and high frequencies separately. Result (b) needs an observation time long against all internal times. Result (c) needs ω ≫ ω_r and x_a ≪ W from the start.

The input τ_i can be examined by following the carriers' positions. In the steady state n + p is uniform, so births are uniform in x. A pair born at x sends one carrier over the length x and the other over x_a − x, and each ionizes evenly along its path. With α = 1/x_a the mean delay is

(1/x_a²) ∫₀^{x_a} [x² + (x_a − x)²]/(2v) dx = x_a/(3v).

A slow change also shifts the birthplaces slightly, but every pair has the same mean number of daughters wherever it is born, so this shift does not alter the coefficient of dI/dt to first order. With the position-resolved delay, results (a) and (b) keep their form. Equation (8) at ω ≫ ω_r then gives M = q/[3α'kT(ωτ_i)²] with the new τ_i. At fixed x_a, v and ω this is 3/2 times the value from Read's closure. The factor 1/2 in result (c) thus belongs to τ_i = x_a/(2v), while the independence of bias current holds for either delay.